# Self-Consistent Strain, Schrödinger and Poisson Equations for a Polar Quantum Well: a program that tests the result

```python
"""Self-consistent strain, Schrodinger and Poisson equations for a polar well.

Result under test: normal strain s, potential phi and carrier densities n, p
are the stationary point of one free energy. With field E = -dphi/dz,
  C33 s = -2 C13 t + e33 E - a n - b p          (zero normal stress)
  D = eps E + P0 + 2 e31 t + e33 s,  dD/dz = p - n + donors
  V_e = U_e + a s - phi,  V_h = U_h + b s + phi
t: in-plane strain; a, b: deformation potentials for s; C, e: elastic and
piezoelectric constants; P0: spontaneous polarization; eps: permittivity.
Close to the solution, linear mixing converges for 0 < beta < 2/(1+lam) if
the eigenvalues of the density loop's Jacobian are real and below one, -lam
being the most negative of them.
Internal units: nm, eV, elementary charge. Parameters are rough typical
values in the regime of c-plane InGaN/GaN wells.
"""
from types import SimpleNamespace as Box
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import airy, expit, spence

Q = sc.e
EPS0 = sc.epsilon_0 / Q * 1e-9          # e/(V nm)
GPA = 1e9 / Q * 1e-27                   # eV/nm^3
CM2 = 1e-18 / Q                         # C/m^2 in e/nm^2
HB = sc.hbar**2 / (2 * sc.m_e) / Q * 1e18   # hbar^2/(2 m0), eV nm^2
TEMP = 300.0
KT = sc.k * TEMP / Q
LW, LB = 3.0, 9.0
LEN = LW + LB
T_WELL = -0.017
# pairs are (well, barrier)
EPSR, C33, C13 = (10.3, 9.8), (370.0, 400.0), (105.0, 105.0)
E33, E31, PSP = (0.75, 0.70), (-0.42, -0.38), (-0.035, -0.034)
A_E, B_H, B_T = -6.0, -7.0, -1.0        # eV; B_T: hole, in-plane
OFF_E, OFF_H, GAP_B = 0.50, 0.15, 3.40  # eV, before strain
ME, MHZ, MHT = 0.20, 1.80, 1.60
DONOR = 1e-3                            # nm^-3
BREAKDOWN = 3.0                         # MV/cm, rough
NSTATES, MIX = 24, 0.2


def make_cell(m, polar=1.0):
    """m links per period; materials on links, band edges on nodes."""
    h = LEN / m
    well = np.abs((np.arange(m) + 0.5) * h - LEN / 2) < LW / 2

    def pick(pair):
        return np.where(well, pair[0], pair[1])

    def to_nodes(u):
        return 0.5 * (u + np.roll(u, 1))
    t = np.where(well, T_WELL, 0.0)
    c = Box(m=m, h=h, well=well, t=t, eps=pick(EPSR) * EPS0,
            c33=pick(C33) * GPA, c13=pick(C13) * GPA,
            e33=pick(E33) * CM2 * polar)
    c.p0 = polar * CM2 * (pick(PSP) + 2 * pick(E31) * t)
    c.ue = to_nodes(-OFF_E * well + A_E * 2 * t)
    c.uh = to_nodes(-OFF_H * well + B_T * 2 * t)
    c.nd = to_nodes(np.where(well, 0.0, DONOR))
    c.dsheet = h * c.nd.sum()
    return c


def unpack(c, x):
    return np.r_[0.0, x[:c.m - 1]], np.r_[0.0, x[c.m - 1:]]


def fields(c, x, mode="full", donors=1.0):
    """Eliminated strain-Poisson solution for given carrier densities."""
    n, p = unpack(c, x)
    rho = p - n + donors * c.nd
    q = A_E * n + B_H * p
    q = 0.5 * (q + np.roll(q, -1)) * (mode == "full")
    k = c.e33 * (mode != "rigid")
    eps = c.eps + c.e33 * k / c.c33
    pol = c.p0 - 2 * c.e33 * c.c13 * c.t / c.c33
    e = (c.h * np.cumsum(rho) - pol + c.e33 * q / c.c33) / eps
    e = e - e.sum() / (1 / eps).sum() / eps
    s = (-2 * c.c13 * c.t + k * e - q) / c.c33
    phi = -c.h * np.r_[0.0, np.cumsum(e)[:-1]]
    sn = 0.5 * (s + np.roll(s, 1))
    return Box(e=e, s=s, phi=phi, rho=rho, ve=c.ue + A_E * sn - phi,
               vh=c.uh + B_H * sn + phi)


def levels(c, v, mass):
    k = HB / mass / c.h**2
    w, u = eigh_tridiagonal(v[1:] + 2 * k, np.full(c.m - 2, -k),
                            select="i", select_range=(0, NSTATES - 1))
    return w, u / np.sqrt(c.h)


def dos(mass):
    return mass / (2 * np.pi * HB)


def fill(w, sheet, mass):
    def occ(mu):
        return dos(mass) * KT * np.logaddexp(0, (mu - w) / KT)
    mu = brentq(lambda u: occ(u).sum() - sheet, w[0] - 1.5, w[0] + 3,
                xtol=1e-14)
    return mu, occ(mu)


def step(c, x, pairs, mode="full", mht=MHT, donors=1.0):
    st = fields(c, x, mode, donors)
    st.we, st.ce = levels(c, st.ve, ME)
    st.wh, st.ch = levels(c, st.vh, MHZ)
    st.mue, fe = fill(st.we, pairs + c.dsheet, ME)
    st.muh, fh = fill(st.wh, pairs, mht)
    return np.r_[st.ce**2 @ fe, st.ch**2 @ fh], st


def solve(c, pairs, x=None, mode="full", mht=MHT):
    """Anderson-accelerated density iteration."""
    if x is None:
        x = step(c, np.zeros(2 * c.m - 2), pairs, mode, mht, 0.0)[0]
    xs, rs = [], []
    for it in range(1, 301):
        y, st = step(c, x, pairs, mode, mht)
        r = y - x
        err = c.h * np.abs(r).sum() / (2 * pairs + c.dsheet)
        if err < 1e-10:
            st.x, st.it, st.err, st.pairs = x, it, err, pairs
            st.gap = GAP_B + st.we[0] + st.wh[0]
            st.field = 10 * abs(st.e[c.well].mean())
            st.ov = (c.h * st.ce[:, 0] @ st.ch[:, 0])**2
            return st
        xs, rs = (xs + [x])[-6:], (rs + [r])[-6:]
        new = x + MIX * r
        if it > 4:
            dx, dr = np.diff(xs, axis=0).T, np.diff(rs, axis=0).T
            g = np.linalg.lstsq(dr, r, rcond=1e-10)[0]
            new = new - (dx + MIX * dr) @ g
        x = new
    raise RuntimeError("density iteration did not converge")


def free_energy(c, st):
    """Free energy per area, without the constant barrier gap."""
    out = st.mue * (st.pairs + c.dsheet) + st.muh * st.pairs
    for w, mu, mass in ((st.we, st.mue, ME), (st.wh, st.muh, MHT)):
        out += dos(mass) * KT**2 * spence(1 + np.exp((mu - w) / KT)).sum()
    dens = (0.5 * c.c33 * st.s**2 + 2 * c.c13 * c.t * st.s
            - 0.5 * c.eps * st.e**2 - c.p0 * st.e - c.e33 * st.s * st.e)
    return out + c.h * (dens.sum() + (st.phi * c.nd).sum())


def joint_solve(c, x, donors):
    """Strain and potential solved together, nothing eliminated."""
    m = c.m
    n, p = unpack(c, x)
    q = A_E * n + B_H * p
    q = 0.5 * (q + np.roll(q, -1))
    g = (np.roll(np.eye(m), 1, axis=1) - np.eye(m))[:, 1:] / c.h
    top = np.hstack([np.diag(c.c33), c.e33[:, None] * g])
    low = np.hstack([g.T * c.e33, -(g.T * c.eps) @ g])
    rhs = np.r_[-2 * c.c13 * c.t - q,
                -g.T @ c.p0 - (p - n + donors * c.nd)[1:]]
    sol = np.linalg.solve(np.vstack([top, low]), rhs)
    return sol[:m], -g @ sol[m:]


def response_eigenvalue(c, st):
    """lam from subband response times the strain-Poisson map."""
    k = c.m - 1
    chi = np.zeros((2 * k, 2 * k))
    for i, (v, mu, mz, mt) in enumerate(((st.ve, st.mue, ME, ME),
                                         (st.vh, st.muh, MHZ, MHT))):
        kin = HB / mz / c.h**2
        ham = np.diag(v[1:] + 2 * kin)
        ham -= kin * (np.eye(k, k=1) + np.eye(k, k=-1))
        w, u = np.linalg.eigh(ham)
        u = u / np.sqrt(c.h)
        f = dos(mt) * KT * np.logaddexp(0, (mu - w) / KT)
        ratio = (f[:, None] - f) / (w[:, None] - w + np.eye(k))
        np.fill_diagonal(ratio, -dos(mt) * expit((mu - w) / KT))
        part = np.zeros((k, k))
        for j in range(k):
            part += np.outer(u[:, j], u[:, j]) * ((u * ratio[j]) @ u.T)
        part *= c.h
        part -= np.outer(part.sum(1), part.sum(0)) / part.sum()
        chi[i * k:(i + 1) * k, i * k:(i + 1) * k] = part

    def pots(x):
        fl = fields(c, x)
        return np.r_[fl.ve[1:], fl.vh[1:]]
    base = pots(np.zeros(2 * k))
    kern = np.array([pots(row) - base for row in np.eye(2 * k)]).T
    return -np.linalg.eigvals(chi @ kern).real.min()


def airy_mismatch(energy, segments):
    """Wavefunction at the far wall for a piecewise linear potential."""
    vec = np.array([0.0, 1.0])
    for v0, slope, length in segments:
        k = np.cbrt(slope * ME / HB)

        def basis(z):
            a, da, b, db = airy(k * (z + (v0 - energy) / slope))
            return np.array([[a, b], [k * da, k * db]])
        vec = basis(length) @ np.linalg.solve(basis(0.0), vec)
    return vec[0]


cell = make_cell(240)
zero = np.zeros(2 * cell.m - 2)

# Bare polarization field: closed form against the joint linear solve
eps_t = [EPSR[i] * EPS0 + (E33[i] * CM2)**2 / (C33[i] * GPA) for i in (0, 1)]
pol_w = PSP[0] + 2 * (E31[0] - E33[0] * C13[0] / C33[0]) * T_WELL
dpol = pol_w - PSP[1]
e_w = -dpol * CM2 * LB / (eps_t[0] * LB + eps_t[1] * LW)
e_b = -e_w * LW / LB
s_joint, e_joint = joint_solve(cell, zero, 0.0)
assert np.allclose(e_joint[cell.well], e_w, atol=1e-8)
assert np.allclose(e_joint[~cell.well], e_b, atol=1e-8)

# Bare electron level: Airy functions against the grid
s_w = (-2 * C13[0] * T_WELL * GPA + E33[0] * CM2 * e_w) / (C33[0] * GPA)
s_b = E33[1] * CM2 * e_b / (C33[1] * GPA)
edge = e_b * LB / 2
segs = [(A_E * s_b, e_b, LB / 2),
        (-OFF_E + A_E * (2 * T_WELL + s_w) + edge, e_w, LW),
        (A_E * s_b + edge + e_w * LW, e_b, LB / 2)]
grid_level = levels(cell, fields(cell, zero, donors=0.0).ve, ME)[0][0]
airy_level = brentq(airy_mismatch, grid_level - 0.01, grid_level + 0.01,
                    args=(segs,))
assert abs(airy_level - grid_level) < 5e-4

# Screening sweep
sweep, x = [], None
for pairs in (1e-4, 0.01, 0.03, 0.05, 0.10):
    sweep.append(solve(cell, pairs, x))
    x = sweep[-1].x
ref, top = sweep[3], sweep[4]
assert np.all(np.diff([s.field for s in sweep]) < 0)
assert np.all(np.diff([s.gap for s in sweep]) > 0)
assert np.all(np.diff([s.ov for s in sweep]) > 0)

# Screened fields: eliminated formula against the joint solve
s_joint, e_joint = joint_solve(cell, ref.x, 1.0)
joint_err = np.abs(e_joint - ref.e).max()
assert joint_err < 1e-8 and np.abs(s_joint - ref.s).max() < 1e-8


def gauss_defect(st):
    d = cell.eps * st.e + cell.p0 + cell.e33 * st.s
    return d - np.roll(d, 1) - cell.h * st.rho


# Neutrality, and detection of one percent missing electrons
net = cell.h * ref.rho.sum()
gauss = np.abs(gauss_defect(ref)).max()
assert abs(net) < 1e-10 and gauss < 1e-10
bad_x = ref.x.copy()
bad_x[:cell.m - 1] *= 0.99
missing = 0.01 * (ref.pairs + cell.dsheet)
bad_jump = -gauss_defect(fields(cell, bad_x))[0]
assert abs(bad_jump / missing - 1) < 1e-6

# Thermodynamic identity with and without carrier stress
defects = []
for mode in ("full", "nostress"):
    mid = solve(cell, ref.pairs, ref.x, mode)
    d = 2e-4
    lo, hi = (free_energy(cell, solve(cell, ref.pairs + sg * d, ref.x, mode))
              for sg in (-1, 1))
    defects.append((hi - lo) / (2 * d) - mid.mue - mid.muh)
assert abs(defects[0]) < 1e-5 and abs(defects[1]) > 1e-4

# Jacobian eigenvalue: response formula against the actual loop
lam_low = response_eigenvalue(cell, sweep[1])
lam = response_eigenvalue(cell, top)
vec = top.x - ref.x
for _ in range(40):
    vec = vec / np.linalg.norm(vec)
    jv = (step(cell, top.x + 1e-4 * vec, top.pairs)[0]
          - step(cell, top.x - 1e-4 * vec, top.pairs)[0]) / 2e-4
    lam_loop, vec = -(vec @ jv), jv
assert lam_loop > 0 and abs(lam_loop / lam - 1) < 0.01
vec = vec / np.linalg.norm(vec)
beta_max = 2 / (1 + lam)
growth = []
for factor in (0.9, 1.1):
    x, norms = top.x + 1e-6 * vec, []
    for _ in range(41):
        r = step(cell, x, top.pairs)[0] - x
        norms.append(np.linalg.norm(r))
        x = x + factor * beta_max * r
    growth.append(norms[-1] / norms[0])
assert growth[0] < 0.01 and growth[1] > 10

# Grid convergence
coarse = solve(make_cell(120), ref.pairs).gap
fine = solve(make_cell(480), ref.pairs).gap
order_ratio = (coarse - ref.gap) / (ref.gap - fine)
assert 3 < order_ratio < 5

# Nonpolar control for the cause of the blue shift
flat = make_cell(240, 0.0)
flat_lo = solve(flat, sweep[0].pairs)
flat_shift = solve(flat, top.pairs, flat_lo.x).gap - flat_lo.gap
shift = top.gap - sweep[0].gap
assert abs(flat_shift) < 0.3 * shift

# Size of the couplings and of neglected effects
rigid = solve(cell, ref.pairs, ref.x, "rigid").gap - ref.gap
second_band = solve(cell, ref.pairs, ref.x, mht=2 * MHT).gap - ref.gap
n_ref, p_ref = unpack(cell, ref.x)
coul = 1 / (4 * np.pi * EPS0 * EPSR[0])
exch = [-coul * cell.h * (u[:, 0]**2 * np.cbrt(3 * dn[1:] / np.pi)).sum()
        for u, dn in ((ref.ce, n_ref), (ref.ch, p_ref))]
gap_w = (GAP_B - OFF_E - OFF_H + (A_E + B_T) * 2 * T_WELL
         + (A_E + B_H) * ref.s[cell.well].mean())
nonpar = -cell.h * (ref.ce[:, 0]**2
                    * (ref.we[0] - ref.ve[1:])**2).sum() / gap_w
mu_red = ME * MHZ / (ME + MHZ)
rydberg = coul**2 * mu_red / (4 * HB)
kane = np.pi * gap_w**1.5 / (4 * np.sqrt(HB / mu_red) * abs(e_w))
kin = HB / ME / cell.h**2
band = []
for sign in (1, -1):
    ham = np.diag(ref.ve + 2 * kin)
    ham -= kin * (np.eye(cell.m, k=1) + np.eye(cell.m, k=-1))
    ham[0, -1] = ham[-1, 0] = -sign * kin
    band.append(np.linalg.eigvalsh(ham)[0])
inside = np.abs(np.arange(cell.m) * cell.h - LEN / 2) <= LW / 2 + 1e-9
leak = [1 - dn[inside].sum() / dn.sum() for dn in (n_ref, p_ref)]

print(f"well, barrier width: {LW:.1f}, {LB:.1f} nm; T = {TEMP:.0f} K")
print(f"in-plane strain of well: {100 * T_WELL:.2f} %")
print("pairs below are (well, barrier)")
print(f"relative permittivity: {EPSR}")
print(f"C33: {C33} GPa; C13: {C13} GPa")
print(f"e33: {E33} C/m2; e31: {E31} C/m2")
print(f"P0: {100 * PSP[0]:.1f}, {100 * PSP[1]:.1f} uC/cm2")
print(f"deformation a, b, b_inplane: {A_E}, {B_H}, {B_T} eV")
print(f"unstrained offsets e, h: {OFF_E:.2f}, {OFF_H:.2f} eV")
print(f"barrier gap: {GAP_B:.2f} eV; strained well gap: {gap_w:.3f} eV")
print(f"masses e, h normal, h in-plane: {ME}, {MHZ}, {MHT} m0")
print(f"donors: {DONOR * 1e21:.1e} cm^-3 = {cell.dsheet * 1e14:.2e} cm^-2")
print(f"polarization step: {100 * dpol:.3f} uC/cm2")
print(f"bare field well, barrier: {10*e_w:.3f}, {10*e_b:.3f} MV/cm")
print(f"bare normal strain in well: {100 * s_w:.4f} %")
print(f"bare e level Airy, grid: {airy_level:.5f}, {grid_level:.5f} eV")
print("pairs cm^-2 | field MV/cm | transition eV | overlap^2 | steps")
for s in sweep:
    print(f"{s.pairs*1e14:.1e} | {s.field:.3f} | {s.gap:.4f} | "
          f"{s.ov:.4f} | {s.it}")
print(f"blue shift polar, nonpolar: {shift:.4f}, {flat_shift:.4f} eV")
print(f"Reference density: {ref.pairs * 1e14:.1e} cm^-2")
print(f"mean normal strain in well: {100*ref.s[cell.well].mean():.4f} %")
print(f"e, h Fermi level above lowest subband: "
      f"{ref.mue-ref.we[0]:.4f}, {ref.muh-ref.wh[0]:.4f} eV")
print(f"relative density residual: {ref.err:.1e}")
print(f"net sheet charge: {net * 1e14:.1e} e/cm2")
print(f"largest Gauss-law defect: {gauss * 1e14:.1e} e/cm2")
print(f"1% electrons removed: D jump {bad_jump * 1e14:.3e} e/cm2")
print(f"joint-solve field difference: {10 * joint_err:.1e} MV/cm")
print(f"dF/dN - mu_e - mu_h, full: {defects[0]:.1e} eV")
print(f"same without carrier stress: {defects[1]:.1e} eV")
print(f"transition, 0.1 nm grid: {coarse:.6f} eV")
print(f"transition, 0.05 nm grid: {ref.gap:.6f} eV")
print(f"transition, 0.025 nm grid: {fine:.6f} eV")
print(f"ratio of grid differences: {order_ratio:.2f}")
print(f"lam at {sweep[1].pairs * 1e14:.0e} cm^-2: {lam_low:.3f}")
print(f"lam at {top.pairs * 1e14:.0e} cm^-2: {lam:.3f}; "
      f"from loop: {lam_loop:.3f}")
print(f"largest stable mixing there: {beta_max:.3f}")
print(f"residual factor, 40 steps, 0.9 of limit: {growth[0]:.1e}")
print(f"residual factor, 40 steps, 1.1 of limit: {growth[1]:.1e}")
print(f"shift if strain is held rigid: {rigid:.5f} eV")
print("Neglected effects (reference density unless bare):")
print(f"exchange e, h, cold bulk-gas formula (rough, order unreliable): {exch[0]:.3f}, {exch[1]:.3f} eV")
print(f"bulk exciton binding, unscreened: {rydberg:.3f} eV")
print(f"electron nonparabolicity without step and field terms (sign open): {nonpar:.3f} eV")
print(f"second valence band (doubled DOS): {second_band:.4f} eV")
print(f"electron miniband width: {abs(band[0] - band[1]):.1e} eV")
print(f"share at nodes strictly inside barriers e, h: {leak[0]:.3f}, {leak[1]:.3f}")
print(f"interband exponent for unbounded bare field (no path in this well): {kane:.1f}")
print(f"bare field / rough breakdown {BREAKDOWN:.0f} MV/cm: "
      f"{10 * abs(e_w) / BREAKDOWN:.2f}")
print("success")
```

Running it gives:

```
well, barrier width: 3.0, 9.0 nm; T = 300 K
in-plane strain of well: -1.70 %
pairs below are (well, barrier)
relative permittivity: (10.3, 9.8)
C33: (370.0, 400.0) GPa; C13: (105.0, 105.0) GPa
e33: (0.75, 0.7) C/m2; e31: (-0.42, -0.38) C/m2
P0: -3.5, -3.4 uC/cm2
deformation a, b, b_inplane: -6.0, -7.0, -1.0 eV
unstrained offsets e, h: 0.50, 0.15 eV
barrier gap: 3.40 eV; strained well gap: 2.865 eV
masses e, h normal, h in-plane: 0.2, 1.8, 1.6 m0
donors: 1.0e+18 cm^-3 = 9.00e+11 cm^-2
polarization step: 2.052 uC/cm2
bare field well, barrier: -1.681, 0.560 MV/cm
bare normal strain in well: 0.9308 %
bare e level Airy, grid: -0.32909, -0.32909 eV
pairs cm^-2 | field MV/cm | transition eV | overlap^2 | steps
1.0e+10 | 1.652 | 2.7778 | 0.0870 | 6
1.0e+12 | 1.577 | 2.7937 | 0.1002 | 12
3.0e+12 | 1.435 | 2.8230 | 0.1321 | 19
5.0e+12 | 1.309 | 2.8483 | 0.1707 | 17
1.0e+13 | 1.064 | 2.8937 | 0.2894 | 19
blue shift polar, nonpolar: 0.1160, -0.0017 eV
Reference density: 5.0e+12 cm^-2
mean normal strain in well: 0.9468 %
e, h Fermi level above lowest subband: 0.0688, -0.0290 eV
relative density residual: 5.8e-11
net sheet charge: -1.9e-02 e/cm2
largest Gauss-law defect: 1.6e-02 e/cm2
1% electrons removed: D jump 5.900e+10 e/cm2
joint-solve field difference: 3.9e-14 MV/cm
dF/dN - mu_e - mu_h, full: -1.7e-07 eV
same without carrier stress: -6.6e-04 eV
transition, 0.1 nm grid: 2.848458 eV
transition, 0.05 nm grid: 2.848332 eV
transition, 0.025 nm grid: 2.848300 eV
ratio of grid differences: 4.01
lam at 1e+12 cm^-2: 0.045
lam at 1e+13 cm^-2: 0.536; from loop: 0.536
largest stable mixing there: 1.302
residual factor, 40 steps, 0.9 of limit: 1.3e-04
residual factor, 40 steps, 1.1 of limit: 1.5e+03
shift if strain is held rigid: -0.00369 eV
Neglected effects (reference density unless bare):
exchange e, h, cold bulk-gas formula (rough, order unreliable): -0.036, -0.043 eV
bulk exciton binding, unscreened: 0.023 eV
electron nonparabolicity without step and field terms (sign open): -0.006 eV
second valence band (doubled DOS): 0.0000 eV
electron miniband width: 2.7e-06 eV
share at nodes strictly inside barriers e, h: 0.175, 0.133
interband exponent for unbounded bare field (no path in this well): 49.2
bare field / rough breakdown 3 MV/cm: 0.56
success
```
